# Channel-length reduction and series resistance from crossing resistance lines: verification in Python

```python
# Result under test: for MOS transistors differing only in mask gate length Lm,
#   R = V_DS/I_D = R_SD + b*(Lm - dL),  b = 1/(W*mu*Cox*U),  U = Vov - m*V_DS/2,
# so lines R(Lm) at different overdrives Vov cross at Lm = dL, R = R_SD.
# dL: channel-length reduction; R_SD: source plus drain resistance;
# W: width; mu: mobility; Cox: oxide capacitance per area; m: body factor.
# The readings are made by solving the channel integral with series resistors.
import numpy as np
from scipy.constants import e, h, hbar, m_e, epsilon_0, pi
from scipy.optimize import brentq, least_squares

width = 10e-6            # m
t_ox = 5e-9              # m
eps_ox = 3.9 * epsilon_0
mu0 = 400e-4             # m^2/(V s)
theta0 = 0.25            # 1/V, mobility reduction by gate drive
m_body = 1.2
v_ds = 0.05              # V
dL_true = 60.0           # nm
rsd_true = 60.0          # ohm
v_sat = 1e5              # m/s
masks = np.array([250., 350., 500., 700., 1000.])   # nm
drives = np.array([0.8, 1.2, 1.6, 2.0])             # V
c_ox = eps_ox / t_ox
mean_drive = drives - m_body * v_ds / 2
nodes, weights = np.polynomial.legendre.leggauss(8)


def solve_current(length, vov, r_s, r_d, theta, cap, sat_power):
    """Current (A) of channel and end resistors in series, length in m."""
    def mismatch(current):
        v_s, v_d = current * r_s, v_ds - current * r_d
        drop = v_d - v_s
        v = 0.5 * (v_s + v_d) + 0.5 * drop * nodes
        q = vov - m_body * v
        integral = 0.5 * drop * np.sum(weights * mu0 * q / (1 + theta * q))
        channel = width * cap * integral / length
        if sat_power:
            mu_mid = mu0 / (1 + theta * (vov - m_body * (v_s + v_d) / 2))
            x = abs(mu_mid * drop / (length * v_sat))
            channel /= (1 + x**sat_power)**(1 / sat_power)
        return current - channel
    return brentq(mismatch, 0.0, v_ds / (r_s + r_d), xtol=1e-18, rtol=1e-14)


def simulate(source_share=0.5, rsd=None, vt_drop=None, gate_error=None,
             theta=theta0, cap=c_ox, sat_power=0):
    """Total resistance (ohm), rows: overdrives, columns: mask lengths."""
    rsd = np.full(len(drives), rsd_true) if rsd is None else rsd
    vt_drop = np.zeros(len(masks)) if vt_drop is None else vt_drop
    gate_error = np.zeros(len(masks)) if gate_error is None else gate_error
    table = np.empty((len(drives), len(masks)))
    for i, vov in enumerate(drives):
        for j, mask in enumerate(masks):
            length = (mask + gate_error[j] - dL_true) * 1e-9
            table[i, j] = v_ds / solve_current(
                length, vov + vt_drop[j], source_share * rsd[i],
                (1 - source_share) * rsd[i], theta, cap, sat_power)
    return table


def extract(table):
    """Fit lines, then the point with least squared vertical gaps to them."""
    b, a = np.polyfit(masks, table.T, 1)
    db = b - b.mean()
    x = -np.sum(db * (a - a.mean())) / np.sum(db**2)
    y = a.mean() + x * b.mean()
    gap = np.sqrt(np.mean((a + b * x - y)**2))
    return x, y, a, b, gap


# Resistance law against the circuit solution, mobility constant
lengths = (masks - dL_true) * 1e-9
plain = simulate(theta=0.0)
law = rsd_true + lengths[None, :] / (width * mu0 * c_ox * mean_drive[:, None])
assert np.allclose(plain, law, rtol=1e-10)

# Unequal ends: mean drive changes by m*I*(R_D - R_S)/2
share = 2 / 3
skew = simulate(source_share=share, theta=0.0)
r_diff = (1 - 2 * share) * rsd_true
u_skew = mean_drive[:, None] + m_body * (v_ds / skew) * r_diff / 2
law_skew = rsd_true + lengths[None, :] / (width * mu0 * c_ox * u_skew)
assert np.allclose(skew, law_skew, rtol=1e-10)
assert np.max(np.abs(skew / plain - 1)) > 1e-4

# Mobility varying along the channel: crossing must survive
clean = simulate()
x_clean, y_clean, a_clean, b_clean, gap_clean = extract(clean)
assert abs(x_clean - dL_true) < 0.1 and abs(y_clean - rsd_true) < 0.05

# The exercise data: readings rounded to 0.1 ohm
data = np.round(clean, 1)
dL, rsd, a, b, gap = extract(data)
numeric = least_squares(lambda p: a + b * p[0] - p[1], [0.0, 0.0],
                        x_scale=[100.0, 100.0], xtol=1e-14, ftol=1e-14,
                        gtol=1e-14).x
assert np.allclose(numeric, [dL, rsd], atol=1e-4)
pair_x = np.array([(a[i] - a[j]) / (b[j] - b[i])
                   for i in range(4) for j in range(i + 1, 4)])
outer_x = (a[0] - a[-1]) / (b[-1] - b[0])
outer_y = a[0] + b[0] * outer_x


def errors(sigma, x, slopes):
    s_ll = np.sum((masks - masks.mean())**2)
    s = sigma * np.sqrt(1 / len(masks) + (x - masks.mean())**2 / s_ll)
    s_bb = np.sum((slopes - slopes.mean())**2)
    return s / np.sqrt(s_bb), s * np.sqrt(1 / len(slopes)
                                          + slopes.mean()**2 / s_bb)


rng = np.random.default_rng(4)
trials = np.array([extract(clean + rng.normal(0, 0.1, clean.shape))[:2]
                   for _ in range(4000)])
assert np.allclose(trials.std(axis=0), errors(0.1, x_clean, b_clean), rtol=0.06)
err_x, err_y = errors(0.1 / np.sqrt(12), dL, b)
assert abs(dL - dL_true) < 4 * err_x and abs(rsd - rsd_true) < 4 * err_y
noise_x, noise_y = errors(1.0, dL, b)

# Mobility from slopes, compared with the value put into the simulation
mu_fit = 1 / (b * 1e9 * width * c_ox * mean_drive)
assert np.allclose(mu_fit, mu0 / (1 + theta0 * mean_drive), rtol=2e-3)

# One device extrapolated against 1/U gives a false series resistance
false_rsd = np.polyfit(1 / mean_drive, clean[:, 0], 1)[1]
false_law = rsd_true + theta0 * lengths[0] / (width * mu0 * c_ox)
assert abs(false_rsd - false_law) < 0.1

# Neglected effects: shift of the crossing from the clean extraction
common = extract(simulate(vt_drop=np.full(5, 0.03)))
assert abs(common[0] - x_clean) < 0.1 and abs(common[1] - y_clean) < 0.05
lam = 10.0
hidden = extract(simulate(rsd=rsd_true + lam * b_clean))
assert abs(hidden[0] - (dL_true - lam)) < 0.1
assert abs(hidden[1] - rsd_true) < 0.05 and hidden[4] < 0.01
rolloff = np.array([0.03, 0.01, 0.003, 0.0, 0.0])
thick = extract(simulate(cap=eps_ox / (t_ox + 0.4e-9)))
assert abs(thick[0] - x_clean) < 0.1 and thick[3][0] / b_clean[0] > 1.05
cases = [
    ("R_S=40, R_D=20 ohm", extract(simulate(source_share=share))),
    ("V_T roll-off ignored", extract(simulate(vt_drop=rolloff))),
    ("common V_T error 30 mV", common),
    ("velocity sat., power 2", extract(simulate(sat_power=2))),
    ("velocity sat., power 1", extract(simulate(sat_power=1))),
    ("R_SD = 60 ohm + 10 nm*b", hidden),
    ("oxide +0.4 nm (inv. layer)", thick),
    ("250 nm gate 5 nm too long",
     extract(simulate(gate_error=np.array([5., 0, 0, 0, 0])))),
]

# Oxide field, rough tunnelling leakage and heating at the largest overdrive
n_dep = 2e16             # 1/m^2, rough depletion charge density
barrier, mass_ratio = 3.1, 0.4
field = drives[-1] / t_ox + e * n_dep / eps_ox
v_oxide = field * t_ox
assert v_oxide < barrier
ratio = 1 - v_oxide / barrier
decay = 4 * np.sqrt(2 * mass_ratio * m_e) * (barrier * e)**1.5 / (3 * e * hbar)
j_gate = (e**3 * field**2 / (8 * pi * h * barrier * e * mass_ratio)
          / (1 - np.sqrt(ratio))**2 * np.exp(-decay / field * (1 - ratio**1.5)))
i_gate = j_gate * width * lengths[-1]
i_drain = v_ds / clean[-1, -1]
assert i_gate < 1e-6 * i_drain
power = v_ds**2 / clean.min()
r_thermal = 2000.0       # K/W, rough

print(f"width {width*1e6:.0f} um, oxide {t_ox*1e9:.1f} nm, V_DS {v_ds*1e3:.0f} mV")
print(f"Cox = {c_ox*100:.4f} uF/cm2, body factor m = {m_body}")
print(f"mu0 = {mu0*1e4:.0f} cm2/Vs, theta = {theta0} 1/V")
print(f"inputs: dL = {dL_true:.0f} nm, R_SD = {rsd_true:.0f} ohm")
print("mask lengths (nm):", *[f"{v:.0f}" for v in masks])
print("Readings R (ohm), one row per overdrive:")
for vov, row in zip(drives, data):
    print(f" Vov {vov:.1f} V:", *[f"{r:.1f}" for r in row])
print("Fitted lines: U (V), a (ohm), b (ohm/nm), mobility (cm2/Vs)")
for u, ai, bi, mu in zip(mean_drive, a, b, mu_fit):
    print(f" {u:.2f}  {ai:.3f}  {bi:.5f}  {mu*1e4:.1f}")
print(f"mean a = {a.mean():.4f} ohm, mean b = {b.mean():.6f} ohm/nm")
print(f"S_ab = {np.sum((a-a.mean())*(b-b.mean())):.5f} ohm2/nm")
print(f"S_bb = {np.sum((b-b.mean())**2):.7f} ohm2/nm2")
print(f"outer pair crossing: {outer_x:.2f} nm, {outer_y:.2f} ohm")
print(f"all pairs: dL from {pair_x.min():.2f} to {pair_x.max():.2f} nm")
print(f"RESULT dL = {dL:.2f} nm, rounding error {err_x:.2f} nm")
print(f"RESULT R_SD = {rsd:.2f} ohm, rounding error {err_y:.2f} ohm")
print(f"R_SD times width = {rsd*width*1e6:.0f} ohm um")
print(f"rms gap of lines at crossing = {gap:.3f} ohm")
print(f"effective length of 250 nm gate = {masks[0]-dL:.1f} nm")
print(f"R_SD share of R, 250 nm, 2.0 V: {100*rsd/data[-1,0]:.1f} %")
print(f"1 ohm noise would give {noise_x:.1f} nm and {noise_y:.1f} ohm")
print(f"one-device 1/U extrapolation: {false_rsd:.1f} ohm (false R_SD)")
print(f"local-mobility error: {x_clean-dL_true:+.3f} nm, "
      f"{y_clean-rsd_true:+.3f} ohm")
print("roll-off used (mV):", *[f"{1e3*v:.0f}" for v in rolloff])
print(f"saturation velocity = {v_sat*100:.0e} cm/s")
print("Neglected effects: shift of dL (nm), of R_SD (ohm), rms gap (ohm)")
for name, res in cases:
    print(f" {name}: {res[0]-x_clean:+.2f}, {res[1]-y_clean:+.2f}, {res[4]:.3f}")
print(f"slope change by inversion layer: {100*(thick[3][0]/b_clean[0]-1):.1f} %")
print(f"depletion charge {n_dep*1e-4:.0e} /cm2, barrier {barrier} eV, "
      f"mass {mass_ratio} m_e")
print(f"oxide field = {field*1e-8:.2f} MV/cm, oxide drop = {v_oxide:.2f} V")
print(f"gate leakage (rough) = {i_gate:.0e} A, drain current = {i_drain:.2e} A")
print(f"heat = {power*1e6:.1f} uW, rise = {power*r_thermal:.3f} K "
      f"at {r_thermal:.0f} K/W")
print("verified")
```

Output:

```
width 10 um, oxide 5.0 nm, V_DS 50 mV
Cox = 0.6906 uF/cm2, body factor m = 1.2
mu0 = 400 cm2/Vs, theta = 0.25 1/V
inputs: dL = 60 nm, R_SD = 60 ohm
mask lengths (nm): 250 350 500 700 1000
Readings R (ohm), one row per overdrive:
 Vov 0.8 V: 166.5 222.6 306.7 418.8 587.0
 Vov 1.2 V: 136.0 176.0 236.0 315.9 435.9
 Vov 1.6 V: 121.0 153.1 201.3 265.5 361.8
 Vov 2.0 V: 112.1 139.5 180.7 235.5 317.8
Fitted lines: U (V), a (ohm), b (ohm/nm), mobility (cm2/Vs)
 0.77  26.361  0.56064  335.4
 1.17  36.051  0.39984  309.5
 1.57  40.739  0.32107  287.2
 1.97  43.529  0.27427  268.0
mean a = 36.6701 ohm, mean b = 0.388955 ohm/nm
S_ab = -2.83960 ohm2/nm
S_bb = 0.0473556 ohm2/nm2
outer pair crossing: 59.95 nm, 59.97 ohm
all pairs: dL from 59.52 to 60.26 nm
RESULT dL = 59.96 nm, rounding error 0.13 nm
RESULT R_SD = 59.99 ohm, rounding error 0.05 ohm
R_SD times width = 600 ohm um
rms gap of lines at crossing = 0.020 ohm
effective length of 250 nm gate = 190.0 nm
R_SD share of R, 250 nm, 2.0 V: 53.5 %
1 ohm noise would give 4.4 nm and 1.8 ohm
one-device 1/U extrapolation: 77.2 ohm (false R_SD)
local-mobility error: +0.012 nm, +0.003 ohm
roll-off used (mV): 30 10 3 0 0
saturation velocity = 1e+07 cm/s
Neglected effects: shift of dL (nm), of R_SD (ohm), rms gap (ohm)
 R_S=40, R_D=20 ohm: -1.13, -0.23, 0.007
 V_T roll-off ignored: +9.53, +2.25, 0.117
 common V_T error 30 mV: -0.00, -0.00, 0.000
 velocity sat., power 2: -0.54, -0.12, 0.005
 velocity sat., power 1: -15.32, -2.68, 0.064
 R_SD = 60 ohm + 10 nm*b: -10.00, +0.00, 0.000
 oxide +0.4 nm (inv. layer): -0.00, +0.00, 0.000
 250 nm gate 5 nm too long: -3.18, +0.00, 0.000
slope change by inversion layer: 8.0 %
depletion charge 2e+12 /cm2, barrier 3.1 eV, mass 0.4 m_e
oxide field = 4.93 MV/cm, oxide drop = 2.46 V
gate leakage (rough) = 1e-18 A, drain current = 1.57e-04 A
heat = 22.3 uW, rise = 0.045 K at 2000 K/W
verified
```
